Capture radius and jump length in Monte Carlo annealing of irradiated silicon

Silicon irradiated with electrons at low temperature holds vacancies that cannot move. When the crystal is warmed they begin to wander, and each may end at an oxygen atom, at another vacancy, or at an interstitial carbon atom that refills it. Which partner wins depends on concentrations and encounter rates. Object kinetic Monte Carlo follows such objects one by one, and can take their migration energies from electronic-structure calculations. It asks the user for a jump length λ and a capture radius R. These settings are coupled: changing λ at fixed R changes every reaction rate, even when the diffusivity D is held fixed. This guide derives the coupling and applies it to a two-stage anneal.

**What the simulation does**

Each mobile object makes jumps of length λ in random directions at rate ν. After time t the mean square displacement is νtλ², because the cross terms between independent jumps average to zero. Diffusion in three dimensions requires 6Dt, so

ν = 6D/λ².

With N_s objects of species s, the total jump rate is W = Σ N_s ν_s. The probability that nothing happens for a time t is exp(−Wt). Setting it equal to 1 − u, with u uniform between 0 and 1, gives the waiting time

Δt = −ln(1 − u)/W.

The jumper is then chosen with probability proportional to its rate. If the temperature changes before the next jump, the clock may be restarted with the new W, since exp[−W(t+s)]/exp(−Wt) = exp(−Ws): the waiting already done carries no information.

After each jump, the nearest permitted partner closer than R reacts with the jumper. Searching is cheap if the box is divided into cells with edge larger than 2R, because the capture sphere then touches at most two cells along each axis.

**From two moving objects to one**

Let r be the separation vector of A and B. A jump of A adds a vector of length λ in a random direction; a jump of B subtracts one. The two have the same distribution, so the separation is itself a random walk with jump length λ and rate

ν_A + ν_B = 6(D_A + D_B)/λ².

From here D means D_A + D_B. This step needs equal jump lengths for both species, and no forces between them.

**The capture equation**

Let u(r) be the probability that a pair at separation r ever reacts. Inside R, u = 1. Outside, u equals its average over the next jump. If μ is the cosine between r and the jump, the new separation s obeys s² = r² + λ² + 2rλμ, so s ds = rλ dμ. Since μ is uniform on [−1, 1],

u(r) = ½∫ u(s) dμ = (1/2rλ) ∫_{|r−λ|}^{r+λ} s u(s) ds.

With w(r) = r u(r) this becomes

w(r) = (1/2λ) ∫_{|r−λ|}^{r+λ} w(s) ds,  r ≥ R.

Now extend w to negative arguments by w(−s) = −w(s). The lower limit may then be written r − λ even when r < λ, because the added piece from r − λ to λ − r integrates to zero. The equation describes a walk on a line with steps uniform on [−λ, λ].

Such a walk crosses below R with probability one. Its first landing point s satisfies s ≥ R − λ. If R ≥ λ/2, then R − λ ≥ −R, so the landing point lies in |s| ≤ R, where w(s) = s. Hence w(r) is the mean landing coordinate, provided w is bounded. It is: the average of 1/s over a jump is 1/max(r, λ), which does not exceed 1/r, so the mean of R/r never grows along the walk. At capture this quantity is at least 1. Therefore u ≤ R/r and w ≤ R.

From a distant start, the mean landing coordinate tends to

a = R − cλ,

where cλ is the mean overshoot beyond R. Thus u → a/r, just as for continuous diffusion to an absorbing sphere of radius a.

The steady density around a trap is n(1 − u), since this function vanishes inside and equals its own jump average outside. Far away it is n(1 − a/r), with gradient na/r². The inward flux through a large sphere is 4πr²·D·na/r², so the rate constant is the Smoluchowski value

k = 4π(D_A + D_B)a,  a = R − cλ,  R ≥ λ/2.

**The number c**

Measure distance outside R in jumps, x = (r − R)/λ, and define φ(x) = (r − w)/λ for x > 0 and φ = 0 for x < 0. Then, for x > 0,

φ(x) = ½ ∫_{x−1}^{x+1} φ(y) dy,

and at large x, φ → (r − a)/λ = x + c.

Let F(q) = ∫₀^∞ φ e^{iqx} dx for Im q > 0. The step distribution has transform sin q/q. The right-hand side equals φ for x > 0, but is also nonzero for −1 < x < 0; call the transform of that part G(q). Then (sin q/q)F = F + G, or

(q²/6) Q(q) F(q) = −G(q),  Q(q) = 6(1 − sin q/q)/q².

Q is positive and even on the real axis, with Q(0) = 1. Split ln Q = P₊ + P₋, where for Im q > 0

P₊(q) = (1/2πi) ∫ ln Q(t)/(t − q) dt = (q/πi) ∫₀^∞ ln Q(t)/(t² − q²) dt,

and P₋(q) = P₊(−q) is analytic in the lower half-plane. The second form follows by pairing t with −t. Rearranging,

q² F e^{P₊} = −6 G e^{−P₋}.

The left side is analytic above the real axis and the right side below it, so together they form one function analytic everywhere. At large |q|, Q falls as 6/q², and each factor takes half of this: e^{P₊} falls as 1/q and e^{−P₋} grows as q. F and G both fall as 1/q, because φ has a finite step at x = 0 and G comes from a finite interval. Both sides are therefore bounded, and a bounded function analytic everywhere is a constant C. Thus F = C e^{−P₊}/q².

To fix C, set q = iκ with κ small and positive. The asymptote x + c gives F = 1/κ² + c/κ + …, while

P₊(iκ) = (κ/π) ∫₀^∞ ln Q(t)/(t² + κ²) dt → (κ/π) ∫₀^∞ ln Q(t)/t² dt.

So F = −C(1 − P₊ + …)/κ². Comparing the two orders gives C = −1 and

c = −(1/π) ∫₀^∞ t⁻² ln[6(1 − sin t/t)/t²] dt = 0.29795.

A direct solution of the three-dimensional capture equation, on a grid of 100 intervals per jump, tests this result. For R/λ = 0.5 and 2 it gives a/λ = 0.20202 and 1.70202, against 0.20205 and 1.70205 from R/λ − c.

For R/λ = 0.3 the formula gives 0.002, but the solution is 0.051. Here a jump can pass over the whole sphere. When R is much smaller than λ, depletion is weak and each jump lands in the sphere with a probability set by its volume, so k ≈ ν(4πR³/3). Equating this to 4πDa gives a ≈ 2R³/λ², or 0.054λ at R = 0.3λ, already close to the solution.

**Choosing the settings**

Choose the physical radius a first, then the jump length, and set

R = a + 0.298λ.

The condition R ≥ λ/2 becomes λ ≤ a/(0.5 − 0.298), or about 4.95a. For a = 0.5 nm and λ = 1 nm, R = 0.798 nm. Entering R = a = 0.5 nm instead gives an effective radius of 0.202 nm and only 40% of the intended rate.

At fixed D the number of jumps falls as 1/λ². Compared with jumps over a silicon bond of 0.235 nm, jumps of 1 nm save a factor of 18.

The price is lost detail at short range. A coarse jump is unreliable for pairs that start within about a jump length of contact, and for times shorter than about λ²/D. For a pair starting 3.0 nm apart the capture equation gives a reaction probability of 0.167, equal to a/r to the digits shown. For close vacancy–interstitial pairs, keep λ well below r − a, the distance they must close before reacting.

The value of c belongs to isotropic jumps of one fixed length with a distance check after every jump. Lattice jumps, a distribution of lengths, unequal lengths for the two partners, or checks made less often need their own c.

**Reaching the dilute limit in a finite box**

A simulation has finite density, so a measured rate should not be compared with 4πDa without a density correction. Take one trap in a periodic cube of edge L. For continuous diffusion the mean capture time T(r) obeys D∇²T = −1, with T = 0 at r = a. Let G be the periodic function of zero mean with −∇²G = δ(r) − 1/L³. Near the trap

G = 1/(4πr) − ξ/(4πL) + r²/(6L³) + …,

where the omitted terms are anisotropic and of higher order. Then T = T₀ − (L³/D)G satisfies the equation, and T(a) = 0 gives

T₀ = (L³/D)[1/(4πa) − ξ/(4πL) + a²/(6L³)].

Averaged over the whole cube, this expression gives T₀. But T must be zero inside the trap, so the integral of the expression over r < a has to be removed. Its contribution to the average is, to leading order,

(1/D) ∫₀^a [1/(4πa) − 1/(4πr)] 4πr² dr = (1/D)(a²/3 − a²/2) = −a²/(6D).

The mean time is T₀ + a²/(6D), and k = L³/(mean time), so

k/(4πDa) = [1 − ξa/L + (4π/3)(a/L)³]⁻¹.

To find ξ, set L = 1 and write 1/r = erfc(αr)/r + erf(αr)/r for every periodic image. The first part is summed directly. The second is smooth and is summed over wavevectors 2πm, where its transform is exp(−π²m²/α²)/(πm²). Zero mean removes m = 0 and subtracts ∫ erfc(αr)/r d³r = π/α². At the origin, erfc(αr)/r − 1/r → −2α/√π. Therefore

ξ = π/α² + 2α/√π − Σ′ erfc(αn)/n − Σ′ exp(−π²m²/α²)/(πm²) = 2.8373,

where the sums run over nonzero integer vectors of lengths n and m.

For a = 0.5 nm and L = 10 nm the formula gives 1/(1 − 0.1419 + 0.0005) = 1.165. Direct walks with R = a + cλ gave 1.158 ± 0.012 for λ = 1 nm and 1.150 ± 0.010 for λ = 1.5 nm. At L = 20 nm, with λ = 1.5 nm, they gave 1.079 ± 0.017 against 1.076. The errors are one standard deviation from counting. The excess over 1 is thus a density effect, and the formula removes it within the statistics.

For randomly placed static traps of density n, a mean-field estimate replaces all traps but one by a uniform sink Dκ², with κ² = 4πna. Let p be the walker density integrated over the whole anneal at constant D. Its source is the uniform initial density p₀:

D∇²p − Dκ²p + p₀ = 0.

With p = 0 at r = a, the solution is p = p∞[1 − (a/r)e^{−κ(r−a)}], where p∞ = p₀/(Dκ²). Its slope at a is p∞(1/a + κ), so captures divided by integrated density give

k/(4πDa) = 1 + κa = 1 + √(4πna³).

For n = 10¹⁸ cm⁻³ = 10⁻³ nm⁻³ and a = 0.5 nm this is 1.040.

**An anneal with two stages**

Consider oxygen-rich silicon after heavy irradiation, when self-interstitials have already displaced substitutional carbon Cs and turned it into interstitial carbon Ci. The initial concentrations, in 10¹⁸ cm⁻³, are O 1.0, V 0.3, Ci 0.3 and Cs 0.2, placed at random. Both V and Ci have D = D₀ exp(−E/k_BT) with D₀ = 10⁻³ cm²/s. Their migration energies, 0.45 and 0.75 eV, are rough typical values; the other parameters are round model values. The reactions are

V + O → VO,  V + V → V2,
V + Ci → Cs,  V + VO → V2O,
Ci + O → CiO,  Ci + Cs → CiC,
Ci + VO → Cs + O,  Ci + V2 → Cs + V.

All use a = 0.5 nm. In the dilute limit the vacancy density obeys

dn_V/dt = −4πD_V a n_V(n_O + n_VO + 2n_V) − 4π(D_V + D_Ci)a n_V n_Ci + 4πD_Ci a n_Ci n_V2.

The term 2n_V contains three factors: the relative diffusivity is 2D_V, the density of distinct pairs is n_V²/2, and each event removes two vacancies. Their product is 2.

The sample is held for t_h = 900 s at each temperature from 160 to 370 K, in 10 K steps. A stage is expected near the temperature where one hold gives one mean capture by oxygen, 4πD(T)a n_O t_h = 1, or

T = E/[k_B ln(4πD₀ a n_O t_h)].

With D₀ = 10¹¹ nm²/s the logarithm is ln(5.65×10¹¹) = 27.06. This gives 193 K for V and 322 K for Ci. The estimate counts only oxygen and a single hold; the other partners and the earlier holds move the halfway points of the stages down to about 185 and 310 K.

Four boxes of edge 100 nm, with 1200 vacancies in all, show both stages. The vacancy fraction left is 0.745 after 180 K, 0.247 after 190 K and 0.007 after 200 K; the rate equations give 0.733, 0.267 and 0.010. Ci falls to 0.82 in this stage through annihilation, then to 0.397 after 310 K and 0.015 after 330 K. The largest listed difference from the rate equations is at 300 K: 0.599 against 0.626. The counting scatter of this fraction over four boxes is about 0.014, so the difference is about 1.9 standard deviations (about 2.4 if the Ci left after the first stage is taken as given). A 4% rate increase from finite density would account for roughly a quarter of it; four boxes do not settle the rest.

The vacancy budget closes. V+O took 708 vacancies, V+V 2 × 115, V+Ci 212 and V+VO 66, a total of 1216. That is the initial 1200 plus the 16 released by Ci+V2. Of the 708 VO formed, 66 became V2O and 125 were destroyed by Ci, leaving 517, or 43% of the initial vacancies (1.3×10¹⁷ cm⁻³).

**Measuring a rate inside the full run**

The most direct check of the settings uses the anneal itself. For each reaction, accumulate the number of events expected in the dilute limit,

X = Σ 4π(D_A + D_B)a N_pairs Δt/Ω,

where Ω is the box volume and N_pairs is N_A N_B, or N(N − 1)/2 for identical objects. The ratio of actual events to X is k/(4πDa). It was 1.02 ± 0.04 for V+O, 1.09 ± 0.10 for V+V and 1.03 ± 0.04 for Ci+O. Counting each V pair twice would have halved the V+V ratio, which these errors exclude. The lowest ratio, 0.71 ± 0.18 for Ci+V2, rests on 16 events where about 22 were expected and is not significant.

All channels together give 1.023 ± 0.022. This agrees with the estimate for random traps, 1.040 for oxygen alone and about 1.045 when all partners of V and Ci are counted as sinks, but is also only one standard deviation from 1, so the run confirms the dilute rate without resolving its density correction.

**What the model leaves out**

A major omission is charge. As a limiting case, suppose V and Ci carry opposite charges. They then attract with energy −k_BT r_c/r, where r_c = e²/(4πεk_BT) is 7.4 nm at 193 K for single charges and a relative permittivity of 11.7. In steady flow the flux multiplied by ∫_a^∞ e^{−r_c/r} dr/(4πDr²) equals the distant density, so

k = 4πD r_c/(1 − e^{−r_c/a}) ≈ 4πD r_c.

Putting this constant radius into the rate equations, with all else fixed (V+V keeps its neutral radius, although charged vacancies would repel each other), raises V+Ci from 0.18 to 0.68 events per initial vacancy and lowers V+O from 0.60 to 0.25. These figures show how strongly an unscreened attraction would act, and screening would weaken the effect; they are not a prediction for doped silicon. With the usual defect levels, V and Ci in equilibrium are both positive in strongly p-type material and both negative in strongly n-type material. Like charges repel, which suppresses V+Ci instead. The screening length for 3×10¹⁷ cm⁻³ of single charges is 6.0 nm. This counts only the mobile vacancies: Ci is practically frozen at 193 K and cannot rearrange to screen, while free carriers, if present, would shorten the length further. It is already below r_c, and √(4πnr_c³) is about 1.2, so the dilute limit no longer holds.

Charge also changes migration. With 0.18 eV, a rough value for the doubly negative vacancy, and D₀ and a unchanged, the estimated temperature of the first stage moves from 193 to 77 K. Doubling a at 0.45 eV moves the estimate only to 188 K, because a enters through a logarithm. Stage temperatures therefore say little about capture radii; yields say more when the radii of competing reactions differ.

Some omitted reactions matter too. Had they been counted at the same radius, without feedback on the densities, there would be 0.08 Ci+Ci encounters per initial vacancy, each involving two Ci, and 0.09 of Ci with V2O, CiO or CiC. Together they involve about a quarter of the initial Ci, so the second-stage yields are uncertain by that order. Vacancy encounters with V2, V2O, CiO and CiC amount to 0.02. The model also assumes that Cs does not capture vacancies; at the same radius there would be about 0.15 such encounters per initial vacancy. Divacancy motion, with a rough barrier of 1.3 eV, gives about 10⁻⁶ captures by oxygen per hold at 370 K and can be ignored here.

The oxygen content is typical of crucible-grown silicon, but the damage and carbon contents are high, chosen to make the competition visible. In the model, when V and Ci are both much scarcer than oxygen, nearly every vacancy forms VO. Real electron irradiation also creates some divacancies directly and leaves correlated close pairs, both absent from the starting state. The assumption most readily broken in doped material is neutrality, which affects both the yields and the stage temperatures. For such material, fix the charge states and their capture radii before refining λ; the relation R = a + cλ would then have to be rederived with the force included. The numerical output below gives some further temperatures and the remaining channels.

Computed results

```
overshoot constant c = 0.29795
a = 0.5 nm, jump = 1.0 nm, OKMC radius R = 0.7980 nm
R/jump | a/jump from capture equation | R/jump - c
  0.3000 | 0.05096 | 0.00205
  0.5000 | 0.20202 | 0.20205
  0.7980 | 0.49998 | 0.50000
  2.0000 | 1.70202 | 1.70205
rate if R = a is used uncorrected: 0.404 of 4 pi D a
jumps saved against 0.235 nm bond jumps: factor 18.1
periodic-cube constant xi = 2.83730
jump nm | box nm | k/(4 pi D a) walks +- error | formula
  1.0 | 10 | 1.158 +- 0.012 | 1.165
  1.5 | 10 | 1.150 +- 0.010 | 1.165
  1.5 | 20 | 1.079 +- 0.017 | 1.076
D0 = 1.0e-03 cm2/s; E_mig V 0.45 eV, Ci 0.75 eV
start (1e18 cm^-3): V 0.3, Ci 0.3, O 1.0, Cs 0.2
4 boxes of edge 100 nm, hold 900 s, 160-370 K in 10 K steps
V at start, all boxes: 1200; jumps made: 1521580
T (K) | V left: OKMC, rate eq. | Ci left: OKMC, rate eq.
  170 | 0.943, 0.946 | 0.994, 0.991
  180 | 0.745, 0.733 | 0.959, 0.957
  190 | 0.247, 0.267 | 0.876, 0.875
  200 | 0.007, 0.010 | 0.825, 0.825
  210 | 0.000, 0.000 | 0.824, 0.824
  300 | 0.000, 0.000 | 0.599, 0.626
  310 | 0.000, 0.000 | 0.397, 0.405
  320 | 0.000, 0.000 | 0.151, 0.150
  330 | 0.000, 0.000 | 0.015, 0.017
  340 | 0.000, 0.000 | 0.000, 0.000
channel | events | per initial V: OKMC, rate eq. | k/(4 pi D a)
  V+O | 708 | 0.590, 0.601 | 1.02 +- 0.04
  V+V | 115 | 0.096, 0.090 | 1.09 +- 0.10
  V+Ci | 212 | 0.177, 0.178 | 1.02 +- 0.07
  V+VO | 66 | 0.055, 0.058 | 1.03 +- 0.13
  Ci+O | 646 | 0.538, 0.530 | 1.03 +- 0.04
  Ci+Cs | 201 | 0.168, 0.172 | 0.99 +- 0.07
  Ci+VO | 125 | 0.104, 0.102 | 1.06 +- 0.09
  Ci+V2 | 16 | 0.013, 0.017 | 0.71 +- 0.18
all channels k/(4 pi D a) = 1.023 +- 0.022
random-trap density factor (oxygen) = 1.040
stage temperature: V 193.0 K, Ci 321.6 K
V stage if E_mig = 0.18 eV (doubly negative V): 77.2 K
V stage if a is doubled: 188.2 K
Onsager radius at V stage 7.40 nm, Debye length 5.99 nm
V+Ci per initial V: neutral 0.178, unscreened attraction 0.680
V+O per initial V with that attraction: 0.248
omitted encounters per initial V: V+complexes 0.018
  Ci+Ci 0.084, Ci+(V2O, CiO, CiC) 0.088
own-partner capture from 2.998 nm: 0.1668, a/r = 0.1668
V2 captures by O per hold at 370 K (1.3 eV): 1.1e-06
```
